\section*{Eulerian write count for neighbourhood patterns in a tiled array}

A memory cell may fail only for certain contents or changes in the cells around it. This guide derives how many writes apply every such condition to every cell with a complete neighbourhood. At each \textbf{Predict}, cover the lines below and answer first.

\subsection*{1. Premises and conventions}

\begin{itemize}
\item The array has $n$ binary cells at known physical positions. One write sets one cell, and the count covers writes, not reads.
\item A neighbourhood consists of a base cell and $k-1$ neighbours at fixed offsets, with $k\ge 2$. It is complete if all $k$ cells lie inside the array.
\item An \emph{active pattern} is a change of one neighbour while the base and the other neighbours hold fixed values. A \emph{passive pattern} is a change of the base while all neighbours hold fixed values.
\item The cells are divided into $k$ classes such that every complete neighbourhood contains each class once. Class $c$ has $n_c$ cells, so $\sum_c n_c=n$.
\item Patterns are described by the contents of a fault-free array, in which a cell changes only when it is written.
\end{itemize}

\subsection*{2. Counting the patterns}

\textbf{Predict.} How many active patterns does one base cell have?

Choose the changing neighbour in $k-1$ ways, its direction of change in 2 ways, and the values of the $k-1$ fixed cells in $2^{k-1}$ ways:
\begin{equation}
P_{\mathrm{act}}=(k-1)\cdot 2\cdot 2^{k-1}=(k-1)2^k .
\end{equation}
For a passive pattern the changing cell is prescribed. Its direction and the values of the $k-1$ neighbours remain to be chosen:
\begin{equation}
P_{\mathrm{pas}}=2\cdot 2^{k-1}=2^k .
\end{equation}
The sum is
\begin{equation}
P=P_{\mathrm{act}}+P_{\mathrm{pas}}=k\,2^k .
\end{equation}

\subsection*{3. Patterns as edges of a cube}

Write the contents of a neighbourhood as a word $s=(s_1,\dots,s_k)$, where $s_c$ is the value of its cell of class $c$. The $2^k$ words are the vertices of the directed $k$-cube. A directed edge leads from each word to each word that differs from it in one bit.

\textbf{Predict.} Which edges are the passive patterns of a base cell of class $b$?

They are the edges that flip bit $b$. Edges that flip any other bit are active patterns. A starting word and a flipped bit fix one edge, and they also fix one pattern. Patterns and edges therefore correspond one to one. From each of the $2^k$ vertices $k$ edges leave, which again gives $k2^k$.

A closed walk that uses every directed edge once, an Eulerian circuit, thus produces every pattern once. Its existence remains to be shown.

\subsection*{4. Constructing the circuit}

For one bit, the circuit $E_1$ is $0\to1\to0$. Suppose that a circuit $E_{k-1}$ is known, starting at $v_0$. Write the vertices of the $k$-cube as $(v,0)$ and $(v,1)$, where $v$ has $k-1$ bits.

\textbf{Predict.} How can two copies of $E_{k-1}$ be joined without missing the edges between them?

Build $E_k$ as follows.
\begin{enumerate}
\item Start at $(v_0,0)$ and step to $(v_0,1)$. Run all of $E_{k-1}$ with the last bit held at 1, then return to $(v_0,0)$.
\item Run $E_{k-1}$ with the last bit held at 0. On the first visit to each $v\ne v_0$, insert the detour $(v,0)\to(v,1)\to(v,0)$.
\end{enumerate}
The circuit $E_{k-1}$ visits every vertex, because every vertex has at least one outgoing edge and all edges are used. Hence each pair of edges between $(v,0)$ and $(v,1)$ is used once. The edges inside each half are used once by the corresponding copy of $E_{k-1}$. By induction, $E_k$ is an Eulerian circuit for every $k\ge1$.

Its length $e_k$ obeys
\begin{equation}
e_k=2e_{k-1}+2\cdot2^{k-1},\qquad e_1=2 .
\end{equation}
Inserting $e_{k-1}=(k-1)2^{k-1}$ gives
\begin{equation}
e_k=(k-1)2^k+2^k=k\,2^k ,
\end{equation}
in agreement with the pattern count. For $k=2$ the recipe gives
\begin{equation}
00\to01\to11\to01\to00\to10\to11\to10\to00 ,
\end{equation}
which contains each of the 8 directed edges once.

\subsection*{5. Driving all neighbourhoods together}

First write every cell to 0. This initialisation costs $n$ writes and puts every complete neighbourhood at the vertex $0\dots0$. Then follow $E_k$ from that vertex. When an edge flips bit $c$, write the new value of $s_c$ into every cell of class $c$, one cell after another.

\textbf{Predict.} Many cells change during this step. How many of them lie in one given complete neighbourhood?

One, because the neighbourhood contains class $c$ once. Its other $k-1$ cells keep their values throughout the step. So every complete neighbourhood traverses the same edge, whatever the class of its base. For bases of class $c$ the edge is a passive pattern; for all other bases it is an active one. After the full circuit, each base cell with a complete neighbourhood has received all $k2^k$ patterns, once each.

\subsection*{6. Counting the writes}

\textbf{Predict.} With equal classes, each step costs $n/k$ writes, and $k2^k$ steps cost $n2^k$. Does this total survive if the classes are unequal?

Count by class. One edge that flips bit $c$ leaves each vertex, so the circuit contains $2^k$ such edges. Each costs $n_c$ writes. Therefore
\begin{equation}
N=\sum_{c=1}^{k}2^k n_c=2^k\sum_{c=1}^{k}n_c=n\,2^k .
\label{eq:writes}
\end{equation}
The total does survive: every cell is written $2^k$ times, whatever the size of its class. With initialisation the count is $n(2^k+1)$.

No schedule can write a cell with a complete neighbourhood fewer than $2^k$ times. That cell has $2^k$ passive patterns as a base, and each one requires a separate write to it.

\subsection*{7. Classes for the five-cell neighbourhood}

Let the neighbourhood be the base at column $x$ and row $y$ together with its left, right, upper and lower neighbours. Number the classes from 0 to 4 and set
\begin{equation}
c(x,y)=(x+2y)\bmod 5 .
\end{equation}

\textbf{Predict.} By how much does $x+2y$ change from the base to each neighbour?

It changes by $\pm1$ along a row and by $\pm2$ along a column. Together with the base, the shifts are
\begin{equation}
0,\;+1,\;-1,\;+2,\;-2\;\equiv\;0,\;1,\;4,\;2,\;3 \pmod 5 .
\end{equation}
All five residues occur once, so the class premise is met.

A base on the border of the array has only $m<5$ cells of its neighbourhood present, and these still have different classes. A pattern on them fixes $m$ starting bits and the flipped bit, leaving $5-m$ bits free. The circuit applies each such truncated pattern $2^{5-m}$ times.

\subsection*{8. Numerical illustration: a static memory array}

Take an SRAM of 16 Mbit, with 1 Mbit $=2^{20}$ bits, laid out as one square of 4096 rows and 4096 columns. It has $n=$ 16777216 cells. For $k=5$, each complete neighbourhood has 160 patterns.

\textbf{Predict.} Can the five classes be equal in size?

No: $n$ is a power of 2 and is not divisible by 5. Since 4096 leaves remainder 1 on division by 5, residue 0 occurs $g+1$ times along each axis and every other residue $g$ times, with $g=$ 819. Class 0 contains the residue pair $(0,0)$ and four pairs without a zero. Each other class contains two pairs with one zero and three without. Hence
\begin{equation}
n_0=(g+1)^2+4g^2,\qquad n_1=n_2=n_3=n_4=2g(g+1)+3g^2 ,
\end{equation}
and $n_0-n_1=1$. The sizes are 3355444 cells for class 0 and 3355443 for each of the others.

Equation~(\ref{eq:writes}) holds for these unequal classes. Each cell is written 32 times after initialisation, so the array needs
\begin{equation}
N=n\,2^5
\end{equation}
writes, which is 536870912. With an assumed write cycle of 10 ns and one cell written per cycle, these writes take 5.37 s. Initialisation adds 0.168 s.

For comparison, run a separate circuit for each complete neighbourhood, starting from and returning to an all-zero array. There are $(4096-2)(4096-2)$ such neighbourhoods, each needing $k2^k$ writes. At the same write cycle this takes 26.8 s, against 5.37 s for the tiled schedule.